# When the Dudarev term creates metastable orbital orderings, and when not: a program that tests the result

```python
# Result under test: one spin-polarized electron per site in a shell with levels
# eps_m, flat bands of width W, and Hubbard energy (U/2) Tr(n - n^2), n = w x.
# x: orbital density matrix (trace 1); w: weight of an orbital in its sphere.
# With u = w^2 U and x kept diagonal by symmetry there is one minimum for u < W,
# and for u > W as many minima as there are levels with eps_m - eps_0 < u - W.
# If x may rotate freely and all orbitals have the same hopping, only the
# minimum of the lowest orbital survives.
# All energies are in eV.
import itertools
import numpy as np
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
LEVELS = np.array([0.0, 0.2, 0.5])
W = 2.0
WEIGHT = 0.9
U_BIG = 5.0
rng = np.random.default_rng(7)


def flat_band(nk):
    return W * ((np.arange(nk) + 0.5) / nk - 0.5)


def hubbard(n, U):
    return 0.5 * U * np.trace(n - n @ n).real


def energy_tables(levels, band, U):
    """Energy of each orbital against its number of filled k states."""
    nk = len(band)
    x = np.arange(nk + 1) / nk
    kinetic = np.concatenate([[0.0], np.cumsum(np.sort(band))]) / nk
    n = WEIGHT * x
    return [e * x + kinetic + 0.5 * U * (n - n * n) for e in levels]


def is_minimum(tables, filling):
    """True if every transfer of one k state between orbitals costs energy."""
    nk = len(tables[0]) - 1
    for a, b in itertools.permutations(range(len(tables)), 2):
        if filling[a] > 0 and filling[b] < nk:
            change = (tables[a][filling[a] - 1] - tables[a][filling[a]]
                      + tables[b][filling[b] + 1] - tables[b][filling[b]])
            if change <= 1e-12:
                return False
    return True


def find_minima(levels, band, U):
    tables = energy_tables(levels, band, U)
    nk = len(band)
    found = []
    for part in itertools.product(range(nk + 1), repeat=len(levels) - 1):
        if sum(part) <= nk:
            filling = (nk - sum(part),) + part
            if is_minimum(tables, filling):
                found.append(np.array(filling) / nk)
    return found


def scf_step(x, hopping, U):
    """One undamped cycle; hopping[k, m] is the band energy of orbital m."""
    nk, size = hopping.shape
    h0 = np.array([np.diag(LEVELS + t) for t in hopping])
    potential = WEIGHT * U * (0.5 * np.eye(size) - WEIGHT * x)
    values, vectors = np.linalg.eigh(h0 + potential)
    filled = np.zeros(nk * size)
    filled[np.argsort(values.ravel(), kind="stable")[:nk]] = 1.0
    filled = filled.reshape(nk, size)
    rho = (vectors * filled[:, None, :]) @ vectors.conj().transpose(0, 2, 1)
    new_x = rho.mean(axis=0)
    one_body = np.einsum("kab,kba->", h0, rho).real / nk
    return new_x, one_body + hubbard(WEIGHT * new_x, U)


print("levels (eV):", LEVELS, " band width W (eV):", W)
print("sphere weight w:", WEIGHT, " w^2: %.4f" % WEIGHT**2)

# Concavity, and independence of the orientation of a pure orbital
for _ in range(20):
    pair = []
    for _ in range(2):
        a = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
        a = a @ a.conj().T
        pair.append(WEIGHT * a / np.trace(a).real)
    A, B = pair
    excess = hubbard((A + B) / 2, U_BIG) - (hubbard(A, U_BIG)
                                            + hubbard(B, U_BIG)) / 2
    assert excess > 0
    assert abs(excess - U_BIG / 8 * np.linalg.norm(A - B)**2) < 1e-12
    v = rng.normal(size=3) + 1j * rng.normal(size=3)
    v /= np.linalg.norm(v)
    pure = hubbard(WEIGHT * np.outer(v, v.conj()), U_BIG)
    assert abs(pure - 0.5 * U_BIG * WEIGHT * (1 - WEIGHT)) < 1e-12
mixed = hubbard(WEIGHT * np.diag([0.5, 0.5, 0.0]), U_BIG)
print("Hubbard energy at U = %.1f eV, pure orbital: %.4f eV" % (U_BIG, pure))
print("Hubbard energy, equal mixture of two orbitals: %.4f eV" % mixed)

# Kinetic energy of a partly filled flat band
fine = flat_band(4000)
xs = np.arange(4001) / 4000
kinetic_sum = energy_tables([0.0], fine, 0.0)[0]
assert np.max(np.abs(kinetic_sum + W / 2 * xs * (1 - xs))) < 1e-10
print("kinetic energy of a half-filled flat band: %.4f eV" % kinetic_sum[2000])

# Number of minima with diagonal occupations
print("U (eV), w^2 U (eV), number of minima, occupations of the lowest one:")
for U in (0.0, 1.3, 2.0, 2.6, 2.9, 3.3, 5.0):
    u = WEIGHT**2 * U
    minima = find_minima(LEVELS, flat_band(60), U)
    expected = 1 if u < W else int(np.sum(LEVELS - LEVELS[0] < u - W))
    assert len(minima) == expected
    tables = energy_tables(LEVELS, flat_band(60), U)
    best = min(minima, key=lambda x: sum(
        tables[m][int(round(60 * x[m]))] for m in range(3)))
    if u > W:
        assert all(abs(x.max() - 1) < 1e-12 for x in minima)
    print("  %.1f  %.3f  %d  " % (U, u, len(minima)), np.round(best, 3))

# Thresholds at which each fully polarized state becomes a minimum
print("U above which full occupation of orbital m is a minimum:")
for m in range(3):
    corner = [0, 0, 0]
    corner[m] = 4000
    low, high = 0.0, 10.0
    for _ in range(40):
        middle = 0.5 * (low + high)
        if is_minimum(energy_tables(LEVELS, fine, middle), corner):
            high = middle
        else:
            low = middle
    others = np.delete(LEVELS, m)
    formula = (W + LEVELS[m] - others.min()) / WEIGHT**2
    assert abs(high - formula) < 5e-4  # k grid shifts it by about 1/4000
    print("  m = %d: %.3f eV = %.5f hartree" % (m, formula, formula / HARTREE))
print("U at which w^2 U = W: %.3f eV" % (W / WEIGHT**2))

# Barrier along the straight path of diagonal occupations
u_big = WEIGHT**2 * U_BIG
tables = energy_tables(LEVELS, fine, U_BIG)
for m in (1, 2):
    path = tables[0] + tables[m][::-1]
    barrier = path.max() - path[0]
    formula = (u_big - W - LEVELS[m])**2 / (4 * (u_big - W))
    assert abs(barrier - formula) < 1e-5
    print("occupation barrier from orbital %d to 0 at U = %.1f eV: %.4f eV"
          % (m, U_BIG, barrier))

# Another band shape: two degenerate cosine bands of the same width
cosine = -W / 2 * np.cos(np.pi * (np.arange(200) + 0.5) / 200)
print("two degenerate cosine bands, w^2 U / W and number of minima:")
for ratio, expected in ((0.8, 1), (1.3, 3), (1.5, 3), (1.65, 2)):
    number = len(find_minima([0.0, 0.0], cosine, ratio * W / WEIGHT**2))
    assert number == expected
    print("  %.2f  %d" % (ratio, number))

# Uniform rotation with orbital-dependent hopping: no barrier
k = 2 * np.pi * (np.arange(8) + 0.5) / 8
kx, ky = [g.ravel() for g in np.meshgrid(k, k)]
uneven = W / 2 * np.array([np.cos(kx), np.cos(ky),
                           (np.cos(kx) + np.cos(ky)) / 2]).T
angles = np.linspace(0, np.pi / 2, 91)
for m in (1, 2):
    energies = []
    for angle in angles:
        v = np.zeros(3)
        v[m], v[0] = np.cos(angle), np.sin(angle)
        one_body = np.mean((LEVELS + uneven) @ v**2)
        energies.append(one_body + hubbard(WEIGHT * np.outer(v, v), U_BIG))
    energies = np.array(energies)
    assert np.all(np.diff(energies) < 0)
    print("rotation of orbital %d to 0, energy change at 45, 90 deg (eV):" % m,
          "%.4f %.4f" % (energies[45] - energies[0], energies[90] - energies[0]))

# Growth of a small tilt in one self-consistent cycle
even = np.repeat(flat_band(24)[:, None], 3, axis=1)
tilt = 1e-5
v = np.array([np.sin(tilt), np.cos(tilt), 0.0])
start = np.outer(v, v)
growth = []
for hopping in (even, uneven):
    new_x, _ = scf_step(start, hopping, U_BIG)
    growth.append(new_x[0, 1] / start[0, 1])
    gap = u_big - LEVELS[1] + hopping[:, 0] - hopping[:, 1]
    assert abs(growth[-1] - u_big * np.mean(1 / gap)) < 1e-6
assert abs(growth[0] - u_big / (u_big - LEVELS[1])) < 1e-6
assert growth[1] > growth[0] > 1
print("tilt growth per cycle from orbital 1, equal bands: %.4f" % growth[0])
print("tilt growth per cycle, orbital-dependent bands: %.4f" % growth[1])

# An exactly diagonal start stays; a tilted one escapes slowly
for m in range(3):
    x = np.diag(np.eye(3)[m])
    for _ in range(200):
        x, energy = scf_step(x, even, U_BIG)
    assert abs(x[m, m] - 1) < 1e-12
    assert abs(energy - LEVELS[m] - pure) < 1e-10
    print("diagonal start in orbital %d, energy after 200 cycles: %.4f eV"
          % (m, energy))
tilt = 1e-3
v = np.array([np.sin(tilt), np.cos(tilt), 0.0])
x = np.outer(v, v)
history = []
escape = None
for cycle in range(1, 601):
    x, energy = scf_step(x, even, U_BIG)
    history.append(energy)
    if escape is None and x[0, 0] > 0.5:
        escape = cycle
assert escape is not None and x[0, 0] > 1 - 1e-8
assert np.all(np.diff(history) < 1e-12)
print("initial tilt: %.0e rad; cycles until half rotated: %d" % (tilt, escape))
print("energy drop between cycles 1 and 2: %.2e eV" % (history[0] - history[1]))

# Below its threshold the upper state decays even with diagonal occupations
x = np.diag([0.0, 0.0, 1.0])
for _ in range(300):
    x, _ = scf_step(x, np.repeat(flat_band(60)[:, None], 3, axis=1), 2.9)
assert x[0, 0] > 0.999
print("start in orbital 2 at U = 2.9 eV, final occupation of orbital 0: %.3f"
      % x[0, 0])

# Unrestricted random starts all reach the lowest orbital
reached = 0
starts = 12
for _ in range(starts):
    a = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    x = a @ a.conj().T
    x = x / np.trace(x).real
    for _ in range(700):
        x, energy = scf_step(x, even, U_BIG)
    reached += int(abs(energy - LEVELS[0] - pure) < 1e-8)
assert reached == starts
print("unrestricted random starts reaching orbital 0: %d of %d"
      % (reached, starts))
print("tests ok")
```

Printed output:

```
levels (eV): [0.  0.2 0.5]  band width W (eV): 2.0
sphere weight w: 0.9  w^2: 0.8100
Hubbard energy at U = 5.0 eV, pure orbital: 0.2250 eV
Hubbard energy, equal mixture of two orbitals: 1.2375 eV
kinetic energy of a half-filled flat band: -0.2500 eV
U (eV), w^2 U (eV), number of minima, occupations of the lowest one:
  0.0  0.000  1   [0.45 0.35 0.2 ]
  1.3  1.053  1   [0.583 0.367 0.05 ]
  2.0  1.620  1   [0.767 0.233 0.   ]
  2.6  2.106  1   [1. 0. 0.]
  2.9  2.349  2   [1. 0. 0.]
  3.3  2.673  3   [1. 0. 0.]
  5.0  4.050  3   [1. 0. 0.]
U above which full occupation of orbital m is a minimum:
  m = 0: 2.222 eV = 0.08167 hartree
  m = 1: 2.716 eV = 0.09981 hartree
  m = 2: 3.086 eV = 0.11342 hartree
U at which w^2 U = W: 2.469 eV
occupation barrier from orbital 1 to 0 at U = 5.0 eV: 0.4174 eV
occupation barrier from orbital 2 to 0 at U = 5.0 eV: 0.2930 eV
two degenerate cosine bands, w^2 U / W and number of minima:
  0.80  1
  1.30  3
  1.50  3
  1.65  2
rotation of orbital 1 to 0, energy change at 45, 90 deg (eV): -0.1000 -0.2000
rotation of orbital 2 to 0, energy change at 45, 90 deg (eV): -0.2500 -0.5000
tilt growth per cycle from orbital 1, equal bands: 1.0519
tilt growth per cycle, orbital-dependent bands: 1.1362
diagonal start in orbital 0, energy after 200 cycles: 0.2250 eV
diagonal start in orbital 1, energy after 200 cycles: 0.4250 eV
diagonal start in orbital 2, energy after 200 cycles: 0.7250 eV
initial tilt: 1e-03 rad; cycles until half rotated: 137
energy drop between cycles 1 and 2: 2.36e-08 eV
start in orbital 2 at U = 2.9 eV, final occupation of orbital 0: 1.000
unrestricted random starts reaching orbital 0: 12 of 12
tests ok
```
